\section{The argument under review}

The manuscript proposes to save time in scalar Douglas--Kroll--Hess (DKH) calculations by building the relativistic one-electron Hamiltonian from the small matrices of a contracted Gaussian basis. Its argument runs as follows.

\begin{quote}
The DKH Hamiltonian is a fixed operator, and contraction is a linear change of basis. The order of the two steps is therefore immaterial. Nor is anything lost near the nucleus, because the contracted core functions contain the steep primitives with their proper weights.
\end{quote}

The second claim about the functions is correct: a contracted $1s$ function does have a high-momentum tail. Does the conclusion about the Hamiltonian follow? To decide this one must see where the matrix procedure uses the basis for more than taking expectation values.

I use atomic units, a point nucleus of charge $Z$, $V=-Z/r$, and $c=137.036$. The primitives are orthonormalised, and the columns of $C$ are the contracted functions, with $C^\dagger C=1$. The projector on their span is $P=CC^\dagger$, and $Q=1-P$ projects on the rest of the primitive space. All matrices are real. Write $D[p^2,V,W]$ for the DKH matrix made from the matrices of $p^2$, $V$ and $W=\mathbf p\cdot V\mathbf p$. The two routes are
\begin{align}
H_{\rm direct}&=D[C^\dagger p^2C,\;C^\dagger VC,\;C^\dagger WC],\\
H_{\rm after}&=C^\dagger D[p^2,V,W]\,C .
\end{align}

\section{What the matrix procedure does}

Diagonalise the matrix of $p^2$, with eigenvalues $p_i^2$ and eigenvectors $\varphi_i$. The small components are expanded in $(\boldsymbol\sigma\cdot\mathbf p)\varphi_i/p_i$, which are orthonormal. Dropping the spin-dependent part of $(\boldsymbol\sigma\cdot\mathbf p)V(\boldsymbol\sigma\cdot\mathbf p)$ leaves $W$, and the Dirac matrix, with the rest energy subtracted, is
\begin{equation}
\begin{pmatrix}V&cp\\ cp&W'-2c^2\end{pmatrix},\qquad W'=p^{-1}Wp^{-1}.
\end{equation}
Without $V$ and $W'$ this separates into one $2\times2$ problem per $i$, with energies $-c^2\pm E_i$ and $E_i=c\sqrt{p_i^2+c^2}$. The upper eigenvector is $(a_i,b_i)$ and the lower one $(-b_i,a_i)$, where
\begin{equation}
a_i^2=\frac{E_i+c^2}{2E_i},\qquad b_i^2=\frac{E_i-c^2}{2E_i}.
\end{equation}
In this rotated basis the upper block and the coupling to the lower block are
\begin{equation}
E-c^2+aVa+bW'b,\qquad O=bW'a-aVb .
\end{equation}

To remove $O$ to first order, transform with $e^{G}$, where $G$ has the upper-right block $g$ and the lower-left block $-g^\dagger$. The free part is $H_0=\mathrm{diag}(E-c^2,-E-c^2)$, so the upper-right block of $[G,H_0]$ is $-(E_i+E_j)g_{ij}$. It cancels $O$ if $g_{ij}=O_{ij}/(E_i+E_j)$. With $\mathcal O$ the full odd matrix, $[G,H_0]=-\mathcal O$, and the second-order even terms are
\begin{equation}
[G,\mathcal O]+\tfrac12[G,[G,H_0]]=\tfrac12[G,\mathcal O].
\end{equation}
The upper block of this is $\tfrac12(gO^\dagger+Og^\dagger)$. The second-order (DKH2) matrix is therefore
\begin{equation}
\begin{split}
D_{ij}={}&(E_i-c^2)\delta_{ij}+(aVa+bW'b)_{ij}\\
&+\frac12\sum_kO_{ik}O_{jk}\left[\frac1{E_i+E_k}+\frac1{E_j+E_k}\right],
\end{split}
\label{eq:dkh}
\end{equation}
which is finally transformed back from the eigenbasis of $p^2$.

The basis enters here in two ways that the manuscript overlooks. Functions of $p^2$ are evaluated as functions of a matrix, and products of operators are evaluated as matrix products, with a sum over the available functions in between. Both steps need a basis that resolves the intermediate states. In the direct route $D$ is not the compression of a fixed operator; it is a new matrix for each contraction.

The routes can agree in special cases. If $p^2$ maps the contracted space into itself, the kinetic term and the term linear in the potential agree, because $a$, $b$, $p$ and $E$ are then block diagonal. The last term of \eqref{eq:dkh} also agrees if $O$ does not connect the two blocks.

\section{The kinetic error has a sign}

The simplest product shows the loss. Since $1=P+Q$,
\begin{equation}
C^\dagger p^4C-(C^\dagger p^2C)^2=C^\dagger p^2Qp^2C\ge0 .
\label{eq:p4}
\end{equation}
Take a single $1s$ function $\psi\propto e^{-\zeta r}$. It obeys $p^2\psi=(-\zeta^2+2\zeta/r)\psi$, with $\langle1/r\rangle=\zeta$ and $\langle1/r^2\rangle=2\zeta^2$. Hence $\langle p^2\rangle=\zeta^2$, and
\begin{equation}
\langle p^4\rangle=\zeta^4-4\zeta^3\langle1/r\rangle+4\zeta^2\langle1/r^2\rangle=5\zeta^4 .
\end{equation}
The leading relativistic correction to the kinetic energy, $-p^4/8c^2$, comes out five times too small when $p^4$ is replaced by the square of a $1\times1$ matrix.

This states precisely what is missing. The momentum tail is present in $\psi$, but no separate functions resolve it. The kinetic eigenbasis has one function and assigns to it the mean of $p^2$, although the relativistic energy is not linear in $p^2$.

The sign persists for the full kinetic energy and any $C$. Put $A=p^2+c^2$. For a number $\alpha>0$, the substitution $s=\alpha u^2$ gives
\begin{equation}
\int_0^\infty\frac{ds}{\sqrt s\,(\alpha+s)}=\frac{2}{\sqrt\alpha}\int_0^\infty\frac{du}{1+u^2}=\frac{\pi}{\sqrt\alpha}.
\end{equation}
Multiplying by $\alpha/\pi$, writing $\alpha/(\alpha+s)=1-s/(\alpha+s)$, and applying the result to each eigenvalue of $A$,
\begin{equation}
\sqrt A=\frac1\pi\int_0^\infty\frac{ds}{\sqrt s}\left[1-s(A+s)^{-1}\right].
\label{eq:root}
\end{equation}
Let $M=A+s$ have blocks $M_{PP}$, $M_{PQ}$, $M_{QP}$, $M_{QQ}$. Solving $M(x,y)^T=(u,0)^T$ gives $y=-M_{QQ}^{-1}M_{QP}x$, so
\begin{equation}
(M^{-1})_{PP}=\left(M_{PP}-M_{PQ}M_{QQ}^{-1}M_{QP}\right)^{-1}\ge M_{PP}^{-1}.
\end{equation}
The inequality holds because a non-negative matrix is subtracted, the result remains positive, and inversion reverses the order of positive matrices. (If $0<X\le Y$, then $Y^{-1/2}XY^{-1/2}\le1$; its inverse is at least $1$, which means $X^{-1}\ge Y^{-1}$.) The inverse enters \eqref{eq:root} with a minus sign, so
\begin{equation}
c\sqrt{C^\dagger p^2C+c^2}-c^2\;\ge\;C^\dagger\left(c\sqrt{p^2+c^2}-c^2\right)C .
\end{equation}
The direct route never gives too low a kinetic matrix. Also, the largest eigenvalue of $C^\dagger p^2C$ is a maximum of $\langle p^2\rangle$ over fewer functions than in the primitive basis, and so cannot exceed the primitive one.

\section{Why the total error is smaller than the kinetic error}

It would be wrong to infer that the total energy is too high by the kinetic error, because the potential terms have errors too. Suppose that the largest momentum in the basis is well below $c$. Then $a\simeq1-p^2/8c^2$ and $b\simeq p/2c$. The coupling $O$ is of order $1/c$ and its denominators are of order $c^2$, so the last term of \eqref{eq:dkh} is of order $c^{-4}$. To order $c^{-2}$,
\begin{equation}
D\simeq\frac{p^2}2+V-\frac{p^4}{8c^2}+\frac{W}{4c^2}-\frac{p^2V+Vp^2}{8c^2}.
\end{equation}
The terms linear in the input matrices are the same in both routes. In each product the direct route inserts $P$, so that
\begin{equation}
H_{\rm direct}-H_{\rm after}\simeq\frac1{8c^2}C^\dagger\left[p^2Qp^2+p^2QV+VQp^2\right]C .
\label{eq:lead}
\end{equation}

Let the contracted space contain a nonrelativistic orbital with $(p^2/2+V+G)\psi=\varepsilon\psi$, where $G$ now denotes the mean field of the other electrons, not the generator used above. Because $Q\psi=0$, $Qp^2\psi=-2Q(V+G)\psi$. In the expectation value of \eqref{eq:lead} the first term in the bracket gives $4\langle(V+G)Q(V+G)\rangle$ and the other two together give $-4\langle(V+G)QV\rangle$. Their sum leaves
\begin{equation}
\langle H_{\rm direct}-H_{\rm after}\rangle\simeq\frac1{2c^2}\langle(V+G)QG\rangle .
\label{eq:screen}
\end{equation}
For an eigenfunction of the bare nucleus $G=0$, and the kinetic and potential errors cancel at this order. Screening spoils the cancellation at this order; terms of higher order in $1/c$ spoil it even for a bare nucleus.

The single $1s$ function gives a closed form. It is an eigenfunction for $V+G=-\zeta/r$, so $G=(Z-\zeta)/r$. With one function, $Q$ produces a variance, $\langle1/r^2\rangle-\langle1/r\rangle^2=\zeta^2$, and
\begin{equation}
\langle H_{\rm direct}-H_{\rm after}\rangle\simeq-\frac{\zeta^3(Z-\zeta)}{2c^2}.
\label{eq:law}
\end{equation}
The direct energy itself needs no expansion. Here $\langle V\rangle=-Z\zeta$. Since $|\nabla\psi|=\zeta|\psi|$, $\langle W\rangle=-Z\zeta^3$ and $W'=\langle W\rangle/\zeta^2=-Z\zeta$. Thus $W'=V$, $O=0$, and $a^2+b^2=1$ gives
\begin{equation}
E_{\rm direct}=-Z\zeta+c^2\left(\sqrt{1+\zeta^2/c^2}-1\right).
\end{equation}

For $Z=10$ and $\zeta=9$ this is $-49.5436$ hartree. With the function expanded in 19 $s$ Gaussians, transforming first and contracting afterwards gives $-49.5220$ hartree. The difference is $-0.0216$ hartree, while \eqref{eq:law} gives $-364.5/c^2=-0.0194$ hartree. The basis reaches momenta far above $c$, so the expansion cannot be precise here. With $c$ made one hundred times larger, the same matrices give $-362.0$ for $c^2$ times the difference, against $-364.5$. The remaining gap comes from the finite basis. There $\psi$ is an exact eigenvector of the matrices and $G=-(V+G)(Z-\zeta)/\zeta$, so \eqref{eq:screen} becomes $-(Z-\zeta)\langle p^2Qp^2\rangle/8\zeta c^2$. The basis gives $\langle p^4\rangle/\langle p^2\rangle^2=4.972$ instead of 5, hence $\langle p^2Qp^2\rangle=3.972\,\zeta^4$ and $-729\times3.972/8=-362.0$.

\section{Neon and krypton}

The atoms raise the practical question: how large is the operator error when the contracted functions are otherwise perfect? To isolate it, take as columns of $C$ the occupied orbitals of an uncontracted DKH2 Hartree--Fock calculation. On the ``after'' route the Fock matrix built from the original density is $C^\dagger FC$, and the occupied orbitals are still its eigenvectors with the same eigenvalues. The old solution is thus reproduced, apart from numerical convergence. Any error of the direct route is then due to the Hamiltonian and not to poor orbitals.

The primitive exponents form geometric series with ratio 2.4. For neon, 19 $s$ functions start at 0.10 and 12 $p$ functions at 0.08. For krypton, 22 $s$ and 16 $p$ functions start at 0.05 and 10 $d$ functions at 0.25. The contracted sets have 2 $s$ and 1 $p$ radial functions for neon, and 4 $s$, 3 $p$ and 1 $d$ for krypton. The Hartree--Fock equations were iterated to self-consistency with the untransformed Coulomb interaction.

The uncontracted energies, in hartree, are:
\begin{center}
\begin{tabular}{lrr}
 & Ne & Kr\\
total, nonrelativistic & $-128.5470$ & $-2752.044$\\
total, DKH2 & $-128.6846$ & $-2788.032$\\
$1s$, nonrelativistic & $-32.7724$ & $-520.166$\\
$1s$, DKH2 & $-32.8117$ & $-529.262$
\end{tabular}
\end{center}
The DKH2 values are the reference for the errors below. They are not exact energies: correlation, spin--orbit coupling, nuclear size, the transformation of the electron--electron interaction and higher DKH orders are left out. As a measure of the last omission, the $1s$ level of the one-electron ion with $Z=36$ is $-659.47$ hartree in DKH2 and $-659.58$ hartree from the Dirac formula $c^2(\sqrt{1-Z^2/c^2}-1)$.

Errors relative to the reference, in hartree, are as follows; ``rel.'' and ``nonrel.'' name the calculation that supplied the contraction coefficients.
\begin{center}
\begin{tabular}{lrrrr}
 & \multicolumn{2}{c}{Ne} & \multicolumn{2}{c}{Kr}\\
route & total & $1s$ & total & $1s$\\
rel., after & $0.0000$ & $0.0000$ & $0.000$ & $0.000$\\
rel., direct & $0.0028$ & $0.0035$ & $-5.877$ & $-2.239$\\
nonrel., after & $0.0138$ & $-0.0106$ & $9.882$ & $2.274$\\
nonrel., direct & $-0.0105$ & $-0.0200$ & $0.923$ & $-1.312$
\end{tabular}
\end{center}

With relativistic coefficients the direct route shifts the neon $1s$ level by $0.0035$ hartree ($0.094$ eV) and the krypton level by $-2.239$ hartree ($-60.9$ eV). Relativity itself lowers the krypton level by $529.262-520.166=9.096$ hartree, so in this primitive set the error is a quarter of the effect being computed. For neon the fraction is $0.0035/0.0393$, or 9 per cent. The krypton error depends strongly on the steepest primitives: for the bare nucleus with $Z=36$, with its DKH2 $1s$ function as the only contracted function, three further steep $s$ primitives change the error from $-2.13$ to $-5.60$ hartree.

The $1s$ expectation value of $H_{\rm direct}-H_{\rm after}$ shows the cancellation. For neon the kinetic part is $+0.2251$ and the potential part $-0.2217$ hartree; for krypton they are $+39.27$ and $-41.51$ hartree. For neon the size of the kinetic part agrees with a rough hydrogenic estimate. With $\zeta=Z$, the first term of \eqref{eq:lead} is $(5-1)Z^4/8c^2=Z^4/2c^2$, which is $0.27$ hartree for neon and $44.7$ hartree for krypton. The closeness of the krypton value to $39.27$ hartree is accidental: with the square root left unexpanded, the same hydrogenic function gives $23.0$ hartree. The remainder is positive for neon and negative for krypton. Equation \eqref{eq:screen}, evaluated with the nonrelativistic Hartree--Fock orbitals, gives $-0.003$ hartree for neon, which has the wrong sign, and $-0.17$ hartree for krypton, which is far too small. It assumes nonrelativistic orbitals and momenta below $c$, and the higher orders it omits are not small here.

The rows with nonrelativistic coefficients need care. For krypton the direct route has the smaller total error, $0.923$ against $9.882$ hartree. This does not support the manuscript. On the ``after'' route the Hamiltonian is fixed and the orbitals are restricted, so the total energy can only rise; $9.882$ hartree is the price of unsuitable coefficients. Changing to the direct route adds $0.923-9.882=-8.959$ hartree, which happens to offset most of it. Better coefficients remove the first error and leave an operator error uncompensated, as the row ``rel., direct'' shows. Its size depends on the coefficients: $-5.877$ hartree there, against $-8.959$ hartree here.

\section{Which functions are missing}

If unresolved core momenta are the cause, adding core primitives to the contracted set should cure the direct route, and adding outer primitives should not. In the $s$ space, the square root of the largest eigenvalue of $p^2$ falls on contraction from 2271 to 10.1 for neon and from 5971 to 41.2 for krypton. These numbers are not cutoffs of the orbitals' momentum distributions. They are the largest root-mean-square momenta that combinations of the primitive and of the contracted functions, respectively, can have.

I kept the relativistic contracted functions and added either the three outermost primitives of each angular momentum, or all primitives with exponents above $Z^2/10$. The direct route then gives these errors, in hartree:
\begin{center}
\begin{tabular}{lrrrr}
 & \multicolumn{2}{c}{Ne} & \multicolumn{2}{c}{Kr}\\
added & total & $1s$ & total & $1s$\\
outer & $0.0059$ & $0.0052$ & $-5.131$ & $-1.918$\\
core & $-0.0005$ & $-0.0001$ & $-0.118$ & $0.001$
\end{tabular}
\end{center}
The kinetic error of the krypton $1s$ function stays at $39.25$ hartree with the outer primitives and drops below $10^{-7}$ hartree with the core primitives. For neon it is $0.221$ hartree in the first case and below $10^{-9}$ hartree in the second.

The core sets are larger, with 17 $s$ functions for krypton against 7, so the comparison is not one of equal size. The cure also needs the whole core set: with only the three smallest exponents above $Z^2/10$ in each angular momentum, the $1s$ expectation value of $H_{\rm direct}-H_{\rm after}$ for neon rises from $0.0035$ to $0.0060$ hartree, although its kinetic part falls. Still, the outer functions leave the kinetic error almost untouched, which is what \eqref{eq:p4} leads one to expect: they hardly overlap with $Qp^2\psi$ for a core orbital $\psi$. For neon they even increase the total error. Nothing forbids this, since the direct Hamiltonian changes with the basis and the variational principle does not order the energies of different Hamiltonians. The $-0.118$ hartree left in the total energy of krypton shows that a good $1s$ level does not guarantee an equally good total energy. The orbital expectation values of $H_{\rm direct}-H_{\rm after}$ place most of this remainder in the $3d$, $4s$ and $4p$ shells.

\section{Consequence for the manuscript}

The manuscript's premise describes the ``after'' route: once a Hamiltonian matrix has been fixed in the primitive basis, contracting it is indeed a linear step. The premise does not cover the direct route, in which square roots and operator products are formed after the intermediate functions have been removed. That the contracted orbitals contain steep primitives does not help, because one fixed combination of them cannot serve as many intermediate states.

The proposed procedure should be replaced by the following one. Evaluate $p^2$, $V$ and $W$ in the primitive basis, form \eqref{eq:dkh} there, and apply $C^\dagger\cdots C$ to the result. The primitive set must itself resolve the core, since it is now the space in which the products are formed. The coefficients in $C$ should come from a scalar-relativistic calculation, best with the same Hamiltonian. Those from a similar one can also serve: X2C coefficients leave total errors of only $0.0004$ hartree for neon and $0.090$ hartree for krypton. With nonrelativistic coefficients the contraction error of the third row in the table of routes remains, even though the order of operations is right. The saving in the one-electron step that the manuscript sought is given up, but the self-consistent calculation, with its two-electron work, still runs in the small contracted basis.
